# Flow conductances of a finely striated polishing pad: two derivations: a program that tests the result

```python
"""
Result under test: a thin film over a finely striated pad has conductances
    K_along  = <h^3> / (12 mu)        (flow along the striations)
    K_across = 1 / (12 mu <h^-3>)     (flow across the striations)
h = local gap, mu = viscosity, <> = average over one striation period.
Flow per unit width = conductance * pressure drop per unit length.
A wafer sliding at V in the pad frame adds V<h>/2 along the striations and
V<h^-2>/(2<h^-3>) across them.
Cosine striations: h = h0 (1 + a cos(phase)).
Tests use dimensionless gaps; the example uses micrometre, pascal, second.
"""
import numpy as np
import scipy.sparse as sp
import sympy as sy
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.sparse.linalg import splu
from scipy import constants


def cosine_averages(h0, a):
    """Closed forms of <h^3>, <h^-2>, <h^-3> for cosine striations."""
    cube = h0**3 * (1 + 1.5 * a**2)
    inverse_square = h0**-2 * (1 - a**2)**-1.5
    inverse_cube = h0**-3 * (1 + a**2 / 2) * (1 - a**2)**-2.5
    return cube, inverse_square, inverse_cube


def factor(matrix):
    return splu(matrix.tocsc(), permc_spec="MMD_AT_PLUS_A")


def periodic_tensor(gap, length_x, length_y, n):
    """Mean flux tensor of div(h^3 grad p) = 0 on a periodic rectangle."""
    dx, dy = length_x / n, length_y / n
    x, y = np.meshgrid(np.arange(n) * dx, np.arange(n) * dy, indexing="ij")
    kx = (gap(x + dx / 2, y)**3).ravel()
    ky = (gap(x, y + dy / 2)**3).ravel()
    one = sp.identity(n, format="csr")
    step = sp.csr_matrix(np.roll(np.eye(n), 1, axis=1)) - one
    grad_x, grad_y = sp.kron(step / dx, one), sp.kron(one, step / dy)
    matrix = (grad_x.T @ sp.diags(kx) @ grad_x
              + grad_y.T @ sp.diags(ky) @ grad_y).tocsc()
    solver = factor(matrix[1:, 1:])      # pressure pinned at one node
    tensor = np.zeros((2, 2))
    for column, (ex, ey) in enumerate([(1.0, 0.0), (0.0, 1.0)]):
        source = -(grad_x.T @ (kx * ex) + grad_y.T @ (ky * ey))
        p = np.concatenate([[0.0], solver.solve(source[1:])])
        tensor[0, column] = np.mean(kx * (ex + grad_x @ p))
        tensor[1, column] = np.mean(ky * (ey + grad_y @ p))
    return tensor


def squeezed_square(a, count, nx=384, ny=64):
    """Mean p of -div(h^3 grad p) = 1 on a unit square, p = 0 on its edges."""
    def difference(n):
        return sp.diags([1.0, -1.0], [0, -1], shape=(n, n - 1)) * n
    faces = (np.arange(nx) + 0.5) / nx
    nodes = np.arange(1, nx) / nx
    k_face = (1 + a * np.cos(2 * np.pi * count * faces))**3
    k_node = (1 + a * np.cos(2 * np.pi * count * nodes))**3
    dx, dy = difference(nx), difference(ny)
    matrix = (sp.kron(dx.T @ sp.diags(k_face) @ dx, sp.identity(ny - 1))
              + sp.kron(sp.diags(k_node), dy.T @ dy))
    p = factor(matrix).solve(np.ones((nx - 1) * (ny - 1)))
    return p.sum() / (nx * ny)


def wedge_load(count, n=8000):
    """Load of a sliding striated wedge, every striation resolved."""
    faces = (np.arange(n) + 0.5) / n
    h = 2 - faces + 0.5 * np.cos(2 * np.pi * count * faces)
    k = h**3 / 12 * n
    bands = np.zeros((3, n - 1))
    bands[0, 1:] = k[1:-1]
    bands[1] = -(k[1:] + k[:-1])
    bands[2, :-1] = k[1:-1]
    return solve_banded((1, 1), bands, np.diff(h) / 2).sum() / n


def stokes_across(a, k, modes=16, points=128):
    """Conductance across striations from full Stokes flow (h0 = mu = 1).
    k = striation wavenumber; stream function is 0 and 1 on the two walls."""
    phase = 2 * np.pi * np.arange(points) / points
    h = 1 + a * np.cos(phase)
    value, slope = [h**2, h**3], [2 * h, 3 * h**2]
    for m in range(1, modes + 1):
        z, c = m * k * h, np.cos(m * phase)
        value += [c * h * np.sinh(z), c * (np.sinh(z) - z * np.cosh(z))]
        slope += [c * (np.sinh(z) + z * np.cosh(z)),
                  -c * m * k * z * np.sinh(z)]
    matrix = np.vstack([np.array(value).T, np.array(slope).T])
    target = np.concatenate([np.ones(points), np.zeros(points)])
    scale = np.abs(matrix).max(axis=0)
    coefficients = np.linalg.lstsq(matrix / scale, target, rcond=None)[0]
    assert np.abs(matrix / scale @ coefficients - target).max() < 1e-6
    # mean pressure gradient = 6 * coefficient of the cubic term
    return -1 / (6 * coefficients[1] / scale[1])


def stokes_along(a, k, modes=16, points=128):
    """Conductance along striations from full Stokes flow (h0 = mu = 1)."""
    phase = 2 * np.pi * np.arange(points) / points
    h = 1 + a * np.cos(phase)
    velocity, flux = [h], [np.mean(h**2 / 2)]
    for m in range(1, modes + 1):
        c = np.cos(m * phase)
        velocity.append(c * np.sinh(m * k * h))
        flux.append(np.mean(c * (np.cosh(m * k * h) - 1) / (m * k)))
    matrix = np.array(velocity).T
    scale = np.abs(matrix).max(axis=0)
    solution = np.linalg.lstsq(matrix / scale, h**2 / 2, rcond=None)[0]
    assert np.abs(matrix / scale @ solution - h**2 / 2).max() < 1e-6
    return np.dot(solution / scale, flux) - np.mean(h**3) / 6


# Local flux: solve the momentum balance, then integrate the velocity.
z, gap_s, mu_s, v_s = sy.symbols("z h mu V", positive=True)
grad_s = sy.symbols("G", real=True)
u = sy.Function("u")
profile = sy.dsolve(mu_s * u(z).diff(z, 2) - grad_s, u(z),
                    ics={u(0): 0, u(gap_s): v_s}).rhs
local_flux = sy.integrate(sy.expand(profile), (z, 0, gap_s))
assert sy.simplify(local_flux - v_s * gap_s / 2
                   + gap_s**3 * grad_s / (12 * mu_s)) == 0

# Closed forms against quadrature of the definitions.
for a_test in (0.2, 0.5, 0.8):
    for power, closed in zip((3, -2, -3), cosine_averages(1.7, a_test)):
        direct = quad(lambda t: (1.7 * (1 + a_test * np.cos(t)))**power,
                      0, np.pi, epsabs=1e-12)[0] / np.pi
        assert abs(direct / closed - 1) < 1e-9


# Oblique striations of general shape: full two-dimensional solution.
def general_profile(t):
    return 1 + 0.4 * np.cos(t) + 0.12 * np.sin(2 * t)


def oblique_gap(x, y):
    return general_profile(2 * np.pi * (x + 2 * y))


coarse = periodic_tensor(oblique_gap, 1, 1, 80)
fine = periodic_tensor(oblique_gap, 1, 1, 160)
solved_tensor = (4 * fine - coarse) / 3   # removes second-order grid error
samples = general_profile(2 * np.pi * np.arange(2000) / 2000)
along_t, across_t = np.mean(samples**3), 1 / np.mean(samples**-3)
normal = np.array([1.0, 2.0]) / np.sqrt(5)
nn = np.outer(normal, normal)
law_tensor = along_t * (np.eye(2) - nn) + across_t * nn
tensor_error = np.abs(solved_tensor - law_tensor).max() / along_t
assert tensor_error < 2e-3
assert across_t < np.mean(samples)**3 < along_t

# Rough typical values for slurry under a wafer on a polyurethane pad.
h0, amplitude, pitch = 10.0, 5.0, 500.0        # micrometre
mu = 1.0e-3                                    # Pa s
speed = 0.5                                    # m/s
pressure_drop, distance = 20.0e3, 150.0e3      # Pa, micrometre
density = 1000.0                               # kg/m^3
pad_modulus = 30.0e6                           # Pa
particle = 0.1                                 # micrometre
a = amplitude / h0

# Finite square film: many striations must approach the averaged film.
# Whole periods are used, with the widest gap at the two edges x = 0 and 1.
cube1, _, inverse_cube1 = cosine_averages(1.0, a)
odd = np.arange(1, 400, 2)
m, n = np.meshgrid(odd, odd)
averaged_mean = np.sum(64 / (np.pi**6 * m**2 * n**2
                             * (m**2 / inverse_cube1 + n**2 * cube1)))
square_error = {c: abs(squeezed_square(a, c) / averaged_mean - 1)
                for c in (2, 16)}
assert square_error[16] < 0.01
assert square_error[16] < square_error[2] / 3

# Sliding wedge: slowly varying mean gap and the drift term.
# The widest gap of a period lies at each end, which favours the theory.
# A quarter-period shift gives load errors of 6 to 7 % with 20 striations and
# about 1.7 % with 80, falling only in proportion to pitch/length.
xs = (np.arange(4000) + 0.5) / 4000
_, inv2, inv3 = cosine_averages(2 - xs, 0.5 / (2 - xs))
resistance, drift = 12 * inv3, inv2 / inv3 / 2
flow = np.mean(drift * resistance) / np.mean(resistance)
averaged_load = -np.mean(xs * (drift - flow) * resistance)
wedge_error = {c: abs(wedge_load(c) / averaged_load - 1) for c in (20, 80)}
assert averaged_load > 0 and wedge_error[80] < 0.01
assert wedge_error[80] < wedge_error[20] / 3

# Full Stokes flow: lubrication error must fall as the square of gap/pitch.
k = 2 * np.pi * h0 / pitch
slope_along = [12 * stokes_along(a, q) / cube1 - 1 for q in (k, k / 2)]
slope_across = [12 * stokes_across(a, q) * inverse_cube1 - 1
                for q in (k, k / 2)]
for pair in (slope_along, slope_across):
    assert abs(pair[0]) < 0.02
    assert 3.7 < pair[0] / pair[1] < 4.3

# Worked example.
cube, inverse_square, inverse_cube = cosine_averages(h0, a)
k_smooth = h0**3 / (12 * mu)                   # micrometre^3/(Pa s)
k_along, k_across = cube / (12 * mu), 1 / (12 * mu * inverse_cube)
gradient = pressure_drop / distance            # Pa/micrometre
speed_um = speed / constants.micro             # micrometre/s
drift_gap = inverse_square / inverse_cube
turn = 45 - np.degrees(np.arctan(k_across / k_along))

# Neglected effects, sized for the same numbers.
reynolds = density * speed * h0**2 * constants.micro / (mu * pitch)
t = (np.arange(4000) + 0.5) / 4000
h = h0 * (1 + a * np.cos(2 * np.pi * t))
ripple = np.cumsum(6 * mu * speed_um * (h**-2 - drift_gap * h**-3))
ripple *= pitch / len(t)
assert abs(ripple[-1]) < 1e-6 * np.abs(ripple).max()
ripple_peak = np.abs(ripple - ripple.mean()).max()
assert ripple_peak < constants.atm
deflection = ripple_peak / pad_modulus * pitch / (2 * np.pi)
smallest_gap = h0 - amplitude


def uneven_gap(x, y):
    return 1 + a * np.cos(2 * np.pi * x) * (1 + 0.3 * np.cos(2 * np.pi * y / 5))


uneven = periodic_tensor(uneven_gap, 1, 5, 96)
straight = periodic_tensor(lambda x, y: 1 + a * np.cos(2 * np.pi * x),
                           1, 5, 96)

print("INPUTS (rough typical values)")
print(f"mean gap: {h0:.1f} um; striation amplitude: {amplitude:.1f} um")
print(f"relative amplitude a: {a:.2f}; pitch: {pitch:.0f} um")
print(f"viscosity: {mu * 1e3:.1f} mPa s; sliding speed: {speed:.1f} m/s")
print(f"pressure drop: {pressure_drop / 1e3:.0f} kPa"
      f" over {distance / 1e3:.0f} mm")
print(f"pressure gradient: {gradient:.4f} Pa/um")
print("RESULTS")
print(f"<h^3>: {cube:.1f} um^3; 1/<h^-3>: {1 / inverse_cube:.1f} um^3")
print(f"smooth-gap conductance: {k_smooth:.4e} um^3/(Pa s)")
print(f"conductance along: {k_along:.4e} um^3/(Pa s)")
print(f"conductance across: {k_across:.4e} um^3/(Pa s)")
print(f"ratio along/smooth: {k_along / k_smooth:.4f}")
print(f"ratio across/smooth: {k_across / k_smooth:.4f}")
print(f"ratio along/across: {k_along / k_across:.3f}")
print(f"equivalent smooth gap along: {cube**(1 / 3):.3f} um")
print(f"equivalent smooth gap across: {inverse_cube**(-1 / 3):.3f} um")
print(f"pressure-driven flow along: {k_along * gradient:.4e} um^2/s")
print(f"pressure-driven flow across: {k_across * gradient:.4e} um^2/s")
print(f"drag gap <h^-2>/<h^-3> across: {drift_gap:.3f} um")
print(f"drag flow, sliding along: {speed_um * h0 / 2:.4e} um^2/s")
print(f"drag flow, sliding across: {speed_um * drift_gap / 2:.4e} um^2/s")
print(f"turn of flow, gradient at 45 deg to striations: {turn:.2f} deg")
print("TESTS")
print(f"oblique tensor, largest error / K_along: {tensor_error:.1e}")
for c, e in square_error.items():
    print(f"square film, {c} striations, widest gap at two edges, mean-pressure error: {100 * e:.3f} %")
for c, e in wedge_error.items():
    print(f"sliding wedge, {c} striations, widest gap at both ends, load error: {100 * e:.3f} %")
print("NEGLECTED EFFECTS")
print(f"full Stokes change, along: {100 * slope_along[0]:.3f} %")
print(f"full Stokes change, across: {100 * slope_across[0]:.3f} %")
print(f"same at doubled pitch, along: {100 * slope_along[1]:.3f} %")
print(f"same at doubled pitch, across: {100 * slope_across[1]:.3f} %")
print(f"reduced Reynolds number (sliding across): {reynolds:.3f}")
print(f"peak pressure ripple (sliding across): {ripple_peak / 1e3:.2f} kPa")
print(f"pad modulus: {pad_modulus / 1e6:.0f} MPa")
print(f"pad deflection estimate: {deflection:.4f} um")
print(f"deflection / smallest gap: {100 * deflection / smallest_gap:.2f} %")
print(f"particle diameter: {particle:.1f} um;"
      f" smallest gap: {smallest_gap:.1f} um")
print(f"particle / smallest gap: {100 * particle / smallest_gap:.1f} %")
print("uneven striations: amplitude varies by 30 % along them, over 5 pitches")
print(f"  change of conductance along:"
      f" {100 * (uneven[1, 1] / straight[1, 1] - 1):.2f} %")
print(f"  change of conductance across:"
      f" {100 * (uneven[0, 0] / straight[0, 0] - 1):.2f} %")
print("verified")
```

Running it gives:

```
INPUTS (rough typical values)
mean gap: 10.0 um; striation amplitude: 5.0 um
relative amplitude a: 0.50; pitch: 500 um
viscosity: 1.0 mPa s; sliding speed: 0.5 m/s
pressure drop: 20 kPa over 150 mm
pressure gradient: 0.1333 Pa/um
RESULTS
<h^3>: 1375.0 um^3; 1/<h^-3>: 433.0 um^3
smooth-gap conductance: 8.3333e+04 um^3/(Pa s)
conductance along: 1.1458e+05 um^3/(Pa s)
conductance across: 3.6084e+04 um^3/(Pa s)
ratio along/smooth: 1.3750
ratio across/smooth: 0.4330
ratio along/across: 3.175
equivalent smooth gap along: 11.120 um
equivalent smooth gap across: 7.565 um
pressure-driven flow along: 1.5278e+04 um^2/s
pressure-driven flow across: 4.8113e+03 um^2/s
drag gap <h^-2>/<h^-3> across: 6.667 um
drag flow, sliding along: 2.5000e+06 um^2/s
drag flow, sliding across: 1.6667e+06 um^2/s
turn of flow, gradient at 45 deg to striations: 27.52 deg
TESTS
oblique tensor, largest error / K_along: 4.8e-08
square film, 2 striations, widest gap at two edges, mean-pressure error: 14.953 %
square film, 16 striations, widest gap at two edges, mean-pressure error: 0.499 %
sliding wedge, 20 striations, widest gap at both ends, load error: 0.574 %
sliding wedge, 80 striations, widest gap at both ends, load error: 0.036 %
NEGLECTED EFFECTS
full Stokes change, along: -0.170 %
full Stokes change, across: -0.105 %
same at doubled pitch, along: -0.043 %
same at doubled pitch, across: -0.026 %
reduced Reynolds number (sliding across): 0.100
peak pressure ripple (sliding across): 1.48 kPa
pad modulus: 30 MPa
pad deflection estimate: 0.0039 um
deflection / smallest gap: 0.08 %
particle diameter: 0.1 um; smallest gap: 5.0 um
particle / smallest gap: 2.0 %
uneven striations: amplitude varies by 30 % along them, over 5 pitches
  change of conductance along: -0.15 %
  change of conductance across: 1.49 %
verified
```
